# Donor ionisation as a chemical reaction: mass-action constant and dilution law

A neutral donor $D^0$ in a semiconductor releases an electron into the conduction band:

$$D^0 \rightleftharpoons D^+ + e^- .$$

This page derives the equilibrium constant of this reaction, the ionised fraction that follows from it, and the temperature dependence of both.

## Premises and conventions

All concentrations are numbers per crystal volume, $k$ is the Boltzmann constant, and $T$ is the temperature of a crystal in thermal equilibrium at fixed volume.

1. **Donors.** There are $N_D$ identical, independent donors at fixed sites. Each is either ionised (concentration $N_+$, energy $0$, degeneracy $g_+$) or neutral (concentration $N_0$, energy $\varepsilon_d$, degeneracy $g_0$), so $N_+ + N_0 = N_D$. Excited bound levels and doubly occupied donors are left out. The degeneracy ratio is $g = g_0/g_+$. It equals 2 when the neutral donor differs from the ion by the two spin states of its bound electron.
2. **Band.** The conduction band has $M$ equivalent parabolic valleys with minimum energy $E_c$. Each has the density-of-states mass $m = (m_1 m_2 m_3)^{1/3}$, where $m_1, m_2, m_3$ are the principal effective masses.
3. **Ionisation energy.** $E_D = E_c - \varepsilon_d > 0$ is the energy that lifts the bound electron to the band edge.
4. **Charges.** The crystal is neutral, holes are neglected, and Coulomb interactions among the free electrons and the ions are left out of the energy.
5. **Parameters.** $E_D$, $m$, $M$ and $g$ do not depend on temperature.

## Step 1: equilibrium of the reaction

Let $f$ be the free energy per volume. The donor part contains the energy of the neutral donors and the entropy of distributing the two charge states over the sites. The number of arrangements is a binomial coefficient times one factor $g_0$ or $g_+$ per donor. With Stirling's formula for large numbers,

$$f_D = N_0\,\varepsilon_d + kT\left[N_0 \ln\frac{N_0}{g_0 N_D} + N_+ \ln\frac{N_+}{g_+ N_D}\right].$$

The electron gas contributes $f_e(n,T)$, where $n$ is the electron concentration. Its chemical potential is $\mu = \partial f_e/\partial n$.

Now let the reaction advance by $dx$, so that $dn = dN_+ = dx$ and $dN_0 = -dx$. The two terms $\pm kT$ from differentiating $N\ln N$ cancel, which leaves

$$\frac{df}{dx} = \mu - \varepsilon_d + kT \ln\frac{g N_+}{N_0}.$$

The second derivative is $\partial\mu/\partial n + kT(1/N_+ + 1/N_0)$. It is positive, because $n$ rises with $\mu$. A zero of $df/dx$ is therefore the minimum of the free energy, and it gives

$$\frac{N_+}{N_0} = \frac{1}{g}\exp\!\left(\frac{\varepsilon_d-\mu}{kT}\right). \tag{1}$$

In chemical language, $\mu_0 = \mu_+ + \mu$, with $\mu_0 = \varepsilon_d + kT\ln[N_0/(g_0N_D)]$ and $\mu_+ = kT\ln[N_+/(g_+N_D)]$.

Define the reduced chemical potential $\eta = (\mu - E_c)/kT$. Since $\varepsilon_d - \mu = -E_D - \eta kT$,

$$\frac{N_+}{N_0} = \frac{1}{g}\,e^{-E_D/kT}\,e^{-\eta}. \tag{2}$$

## Step 2: electrons in the band

At energy $E$ above the band edge, the occupied momentum volume of a valley equals that of a sphere of radius $\sqrt{2mE}$. With two spins and one state per $h^3$ of phase space, the number of states per volume below $E$ is

$$2M\,\frac{4\pi}{3}\,\frac{(2mE)^{3/2}}{h^3}.$$

Its derivative with respect to $E$ is the density of states, $4\pi M(2m)^{3/2}\sqrt{E}/h^3$. Multiplying by the Fermi function and substituting $E = kT\,x$ gives

$$n = \frac{4\pi M(2mkT)^{3/2}}{h^3}\int_0^\infty \frac{\sqrt{x}\,dx}{1+e^{x-\eta}} = N_c\,F_{1/2}(\eta), \tag{3}$$

with

$$N_c = 2M\left(\frac{2\pi m kT}{h^2}\right)^{3/2},\qquad F_{1/2}(\eta) = \frac{2}{\sqrt{\pi}}\int_0^\infty\frac{\sqrt{x}\,dx}{1+e^{x-\eta}}.$$

The prefactor $2/\sqrt\pi$ normalises the integral so that $F_{1/2}(\eta)/e^{\eta}\to 1$ for $\eta\to-\infty$, because $\int_0^\infty\sqrt{x}\,e^{-x}dx = \sqrt\pi/2$.

## Step 3: the mass-action law

Multiply (2) by (3):

$$\boxed{\;\frac{n N_+}{N_0} = K\gamma,\qquad K = \frac{N_c}{g}\,e^{-E_D/kT},\qquad \gamma = \frac{F_{1/2}(\eta)}{e^{\eta}}\;} \tag{4}$$

$K$ is a concentration that depends on temperature and on the donor and band parameters, but not on $N_D$. The factor $\gamma$ carries the effect of Fermi statistics in the band. Written as $(n/\gamma)N_+/N_0 = K$, the law assigns the electrons the activity $n/\gamma = N_c e^{\eta}$.

To bound $\gamma$, set $z = e^{\eta}$ and multiply numerator and denominator of the integrand of $F_{1/2}$ by $z$. The factor $z$ in the numerator cancels the denominator $e^{\eta}$ of $\gamma$:

$$\gamma = \frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt{x}\,dx}{e^{x}+z}.$$

The integrand falls as $z$ grows, so $\gamma<1$ at every finite $\eta$. The difference from the value at $z=0$ obeys

$$e^{-x}-\frac{1}{e^x+z} = \frac{z\,e^{-x}}{e^x+z} < z\,e^{-2x}.$$

Integrating this with the weight $2\sqrt{x/\pi}$ yields

$$0 < 1-\gamma < \frac{z}{2^{3/2}}. \tag{5}$$

The nondegenerate limit is $z\to0$, where $\gamma\to1$.

## Step 4: the dilution law

Without compensation, neutrality requires $n = N_+$. Let $\alpha = N_+/N_D$ be the ionised fraction. Then $n = N_+ = \alpha N_D$ and $N_0 = (1-\alpha)N_D$, so (4) becomes

$$\frac{\alpha^2}{1-\alpha} = \frac{K\gamma}{N_D}\;\longrightarrow\;\frac{K}{N_D}\quad(\gamma\to1). \tag{6}$$

For $\gamma = 1$ this is the quadratic equation $\alpha^2 + (K/N_D)\alpha - K/N_D = 0$. Its positive root, with the numerator rationalised, is

$$\alpha = \frac{2}{1+\sqrt{1+4N_D/K}}. \tag{7}$$

Three consequences follow:

- $\alpha$ rises when the donors are diluted. For $N_D/K\to0$ it tends to 1, with $1-\alpha\to N_D/K$ to leading order.
- Half of the donors are ionised at $N_D/K = 2$.
- For $N_D/K\to\infty$, $\alpha\to\sqrt{K/N_D}$ to leading order, hence $n\to\sqrt{KN_D}$.

## Step 5: compensation

Let acceptors of concentration $N_A<N_D$ all be negatively charged. Neutrality then reads $N_+ = n+N_A$, and (4) gives

$$\frac{n(n+N_A)}{N_D-N_A-n} = K\gamma. \tag{8}$$

For $\gamma=1$ the positive root is

$$n = \frac{2(N_D-N_A)K}{K+N_A+\sqrt{(K+N_A)^2+4(N_D-N_A)K}}. \tag{9}$$

The left side of (8) increases with $n$ and with $N_A$. At fixed $K$ and $\gamma=1$, a larger $N_A$ therefore means a smaller $n$. For $K\to0$ at fixed $N_A>0$, the root tends to $n\to K(N_D-N_A)/N_A$. It is then proportional to $K$, whereas the uncompensated result is proportional to $\sqrt K$.

## Step 6: temperature dependence

By premise 5, $\ln K = \text{const}+\tfrac32\ln T - E_D/kT$. Differentiation gives

$$\frac{d\ln K}{dT} = \frac{3}{2T}+\frac{E_D}{kT^2} = \frac{E_D+\tfrac32kT}{kT^2}. \tag{10}$$

This is the van 't Hoff relation at constant volume. The numerator is the energy taken up per ionisation in the nondegenerate limit: $E_D$ to reach the band edge, plus the mean kinetic energy

$$kT\,\frac{\int_0^\infty x^{3/2}e^{-x}dx}{\int_0^\infty x^{1/2}e^{-x}dx} = \tfrac32kT .$$

For the ionised fraction, take the logarithm of (6) with $\gamma=1$ and differentiate at fixed $N_D$:

$$\left(2+\frac{\alpha}{1-\alpha}\right)\frac{d\ln\alpha}{dT} = \frac{d\ln K}{dT}
\quad\Rightarrow\quad
\frac{d\ln\alpha}{dT} = \frac{1-\alpha}{2-\alpha}\,\frac{d\ln K}{dT}. \tag{11}$$

The prefactor tends to one half for weak ionisation and to zero for full ionisation.

## Numerical illustration: a model n-type semiconductor

Take a model semiconductor at 100 K with these assumed parameters: 6 valleys, a density-of-states mass of 0.3 free-electron masses per valley, a donor ionisation energy of 50 meV, and a degeneracy ratio of 2. The formulas above give

- $N_c$ = 4.76 × 10¹⁸ cm$^{-3}$,
- $K$ = 7.19 × 10¹⁵ cm$^{-3}$,
- half ionisation at $N_D$ = 1.44 × 10¹⁶ cm$^{-3}$.

Equation (7) then yields, for three uncompensated dopings:

| $N_D$ (cm$^{-3}$) | $N_D/K$ | $\alpha$ | $n$ (cm$^{-3}$) |
|---|---|---|---|
| 10¹⁵ | 0.139 | 0.890 | 8.90 × 10¹⁴ |
| 10¹⁶ | 1.39 | 0.562 | 5.62 × 10¹⁵ |
| 10¹⁷ | 13.9 | 0.235 | 2.35 × 10¹⁶ |

The electron concentration rises down the table while the ionised fraction falls.

**Check of $\gamma=1$.** At the highest doping, solving (2) and (3) together with $n=N_+$ gives $\eta$ = −5.31 and $1-\gamma$ = 0.00174. The bound (5) is 0.00174. The ionised fraction with $\gamma$ retained is 0.2344, against 0.2346 from (7).

**Temperature.** Equation (10) gives $d\ln K/dT$ = 0.0730 K$^{-1}$. At the highest doping, (11) turns this into $d\ln\alpha/dT$ = 0.0317 K$^{-1}$.

**Compensation.** Adding 10¹⁶ cm$^{-3}$ charged acceptors at the highest doping lowers $n$ from 2.35 × 10¹⁶ to 1.83 × 10¹⁶ cm$^{-3}$, by (9). The drop is smaller than the acceptor concentration, because the equilibrium shifts towards ionisation: $N_+ = n+N_A$ rises to 2.83 × 10¹⁶ cm$^{-3}$.